# Sampling phonon free paths in a fin, with an honest variance: verification in Python

```python
"""Monte Carlo conductivity suppression of a diffuse-walled fin.

Result under test: kappa_fin/kappa_bulk = S = Prob(flight < d), where
  d      = distance back to the first wall from a uniform random point,
           along a direction with density 3 mu^2/(4 pi), mu = cos(angle to axis)
  flight = exponential free flight with mean free path mfp
  mfp    = MFP_CUT / w^2, w uniform in (0,1): Debye modes at high temperature
           with scattering rate proportional to frequency squared.
With several flights per ray, the variance of the mean is estimated without
bias from the spread of the ray means. Lengths are in nm.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf

rng = np.random.default_rng(20417)
MFP_CUT = 20.0
KAPPA_BULK = 100.0
V = np.array([(-15, 0), (15, 0), (15, 10), (6, 10),
              (4, 50), (-4, 50), (-6, 10), (-15, 10)], float)
NEXT = np.roll(V, -1, axis=0)
EDGE = NEXT - V
EDGE_LEN = np.hypot(EDGE[:, 0], EDGE[:, 1])
TANGENT = EDGE / EDGE_LEN[:, None]
INWARD = np.column_stack((-TANGENT[:, 1], TANGENT[:, 0]))
AREA = 0.5 * np.sum(V[:, 0] * NEXT[:, 1] - V[:, 1] * NEXT[:, 0])
PERIM = EDGE_LEN.sum()


def inside(p):
    """Even-odd rule for points in the polygon."""
    x, y = p[:, :1], p[:, 1:]
    straddle = (V[:, 1] > y) != (NEXT[:, 1] > y)
    with np.errstate(divide="ignore", invalid="ignore"):
        cut = V[:, 0] + (y - V[:, 1]) * EDGE[:, 0] / EDGE[:, 1]
        return np.sum(straddle & (x < cut), axis=1) % 2 == 1


def random_points(n):
    low, high = V.min(axis=0), V.max(axis=0)
    kept, count = [], 0
    while count < n:
        p = low + (high - low) * rng.random((n, 2))
        p = p[inside(p)]
        kept.append(p)
        count += len(p)
    return np.concatenate(kept)[:n]


def first_wall(p, unit):
    """In-plane distance to the first wall and index of that wall."""
    rx, ry = V[:, 0] - p[:, :1], V[:, 1] - p[:, 1:]
    ux, uy = unit[:, :1], unit[:, 1:]
    with np.errstate(divide="ignore", invalid="ignore"):
        den = ux * EDGE[:, 1] - uy * EDGE[:, 0]
        dist = (rx * EDGE[:, 1] - ry * EDGE[:, 0]) / den
        frac = (rx * uy - ry * ux) / den
        good = (dist > 0) & (frac >= 0) & (frac <= 1)
    dist = np.where(good, dist, np.inf)
    wall = np.argmin(dist, axis=1)
    return dist[np.arange(len(p)), wall], wall


def plane_units(n):
    phi = 2 * np.pi * rng.random(n)
    return np.column_stack((np.cos(phi), np.sin(phi)))


def wall_distances(n, mu):
    s, _ = first_wall(random_points(n), plane_units(n))
    return s / np.sqrt(1 - mu**2)


def flux_mu(n):
    return np.cbrt(2 * rng.random(n) - 1)


def spectral_score(d):
    """Probability of flight < d after averaging over the spectrum."""
    root = np.sqrt(d / MFP_CUT)
    return 1 - 0.5 * np.sqrt(np.pi) * erf(root) / root


# ---------- deterministic reference: chords of the cross-section ----------
def chord_table(n_angle=360, n_offset=800):
    lengths, weights = [], []
    for phi in np.pi * (np.arange(n_angle) + 0.5) / n_angle:
        along = V @ np.array([np.cos(phi), np.sin(phi)])
        off = V @ np.array([-np.sin(phi), np.cos(phi)])
        along2, off2 = np.roll(along, -1), np.roll(off, -1)
        width = off.max() - off.min()
        p = off.min() + width * (np.arange(n_offset)[:, None] + 0.5) / n_offset
        with np.errstate(divide="ignore", invalid="ignore"):
            pos = along + (p - off) * (along2 - along) / (off2 - off)
            pos = np.sort(np.where((off > p) != (off2 > p), pos, np.inf), axis=1)
            seg = pos[:, 1::2] - pos[:, 0::2]
        seg = seg[np.isfinite(seg)]
        lengths.append(seg)
        weights.append(np.full(len(seg), width / n_offset / n_angle))
    return np.concatenate(lengths), np.concatenate(weights)


CHORD, CHORD_W = chord_table()
chord_area = np.sum(CHORD_W * CHORD)
gx, gw = np.polynomial.legendre.leggauss(80)
THETA = np.pi / 4 * (gx + 1)
THETA_W = np.pi / 4 * gw * 3 * np.cos(THETA)**2 * np.sin(THETA)
hx, hw = np.polynomial.legendre.leggauss(120)
FREQ, FREQ_W = 0.5 * (hx + 1), 0.5 * hw


def chord_suppression(mfps, weights):
    """Integrate 1-exp(-distance/mfp) along every chord, angle and mode."""
    grid = 70 * np.linspace(0, 1, 1001)**2
    kernel = np.zeros_like(grid)
    for mfp, weight in zip(mfps, weights):
        lam = mfp * np.sin(THETA)
        kernel += weight * ((grid[:, None]
                             + lam * np.expm1(-grid[:, None] / lam)) @ THETA_W)
    return np.sum(CHORD_W * np.interp(CHORD, grid, kernel)) / chord_area


def spectral_reference(cut):
    return chord_suppression(cut / FREQ**2, FREQ_W)


assert abs(chord_area / AREA - 1) < 1e-3
S_REF = spectral_reference(MFP_CUT)

# ---------- main sampling run and four unbiased scores ----------
N = 400000
d = wall_distances(N, flux_mu(N))
assert np.all(np.isfinite(d))
mfp = MFP_CUT / (1 - rng.random(N))**2
flight = mfp * rng.exponential(size=N)
ratio = d / mfp
scores = {
    "indicator": (flight < d).astype(float),
    "shortened path": np.minimum(flight, d) / mfp,
    "flight average": -np.expm1(-ratio),
    "spectral average": spectral_score(d),
}
stats = {}
for name, score in scores.items():
    mean, var = score.mean(), score.var(ddof=1)
    stats[name] = (mean, var, np.sqrt(var / N))
    assert abs(mean - S_REF) < 4.5 * stats[name][2] + 1e-4, name
assert stats["spectral average"][1] < stats["flight average"][1]
assert stats["flight average"][1] < min(stats["indicator"][1],
                                        stats["shortened path"][1])
x_equal = brentq(lambda x: np.exp(x) - 1 - 2 * x, 0.5, 3)


def short_second_moment(x):
    return quad(lambda t: t * t * np.exp(-t), 0, x)[0] + x * x * np.exp(-x)


assert abs(short_second_moment(x_equal) + np.expm1(-x_equal)) < 1e-9
assert short_second_moment(0.5) < -np.expm1(-0.5)
assert short_second_moment(3.0) > -np.expm1(-3.0)

# ---------- isotropic directions, with and without the flux weight ----------
mu_iso = 2 * rng.random(N) - 1
d_iso = wall_distances(N, mu_iso)
hit_iso = (MFP_CUT / (1 - rng.random(N))**2 * rng.exponential(size=N)) < d_iso
weighted = 3 * mu_iso**2 * hit_iso
iso_se = weighted.std(ddof=1) / np.sqrt(N)
assert abs(weighted.mean() - S_REF) < 4.5 * iso_se + 1e-4
plain_se = hit_iso.std(ddof=1) / np.sqrt(N)
assert abs(hit_iso.mean() - S_REF) > 10 * plain_se

# ---------- variance estimate when each ray is reused ----------
RUNS, RAYS, K = 20000, 10, 16
d_run = wall_distances(RUNS * RAYS, flux_mu(RUNS * RAYS))
w_run = 1 - rng.random((RUNS * RAYS, K))
hits = (MFP_CUT / w_run**2 * rng.exponential(size=w_run.shape)) < d_run[:, None]
ray_mean = hits.mean(axis=1)
by_run = ray_mean.reshape(RUNS, RAYS)
true_spread = by_run.mean(axis=1).var(ddof=1)
ray_estimate = np.mean(by_run.var(axis=1, ddof=1) / RAYS)
wrong_divisor = np.mean(by_run.var(axis=1, ddof=0) / RAYS)
pooled = hits.reshape(RUNS, RAYS * K).astype(float)
naive_estimate = np.mean(pooled.var(axis=1, ddof=1) / (RAYS * K))
g = scores["spectral average"]
between, within = g.var(ddof=1), np.mean(g * (1 - g))
predicted = (between + within / K) / RAYS
naive_predicted = (S_REF * (1 - S_REF) - predicted) / (RAYS * K - 1)
assert abs(ray_estimate / true_spread - 1) < 0.05
assert abs(ray_estimate / predicted - 1) < 0.03
assert abs(naive_estimate / naive_predicted - 1) < 0.03
assert wrong_divisor < 0.95 * true_spread
within_est = np.mean(ray_mean * (1 - ray_mean)) * K / (K - 1)
between_est = ray_mean.var(ddof=1) - within_est / K
assert abs(within_est / within - 1) < 0.03
assert abs(between_est / between - 1) < 0.05
RAY_COST = 20.0
k_best = np.sqrt(RAY_COST * within / between)
k_try = np.arange(1, 301)
k_search = k_try[np.argmin((between + within / k_try) * (RAY_COST + k_try))]
assert abs(k_search - k_best) <= 1

# ---------- thin and thick limits ----------
mean_s = np.sum(CHORD_W * CHORD**2 / 2) / chord_area
thin_length = 0.75 * np.pi * mean_s
thin_numeric = 1e5 * chord_suppression([1e5], [1.0])
assert abs(thin_numeric / thin_length - 1) < 2e-3
gray_mfp = 0.1
thick_loss = 1 - chord_suppression([gray_mfp], [1.0])
thick_law = 3 * PERIM * gray_mfp / (16 * AREA)
assert abs(thick_loss / thick_law - 1) < 0.01
inv_root_d = (np.sum(CHORD_W * 2 * np.sqrt(CHORD)) / chord_area
              * np.sum(THETA_W * np.sqrt(np.sin(THETA))))


def spectral_thick_loss(cut):
    return (0.5 * np.sqrt(np.pi * cut) * inv_root_d
            - 3 * PERIM * cut / (16 * AREA))


small_cut = MFP_CUT / 1000
spec_loss = 1 - spectral_reference(small_cut)
assert abs(spec_loss / spectral_thick_loss(small_cut) - 1) < 0.005


# ---------- independent transport simulation of energy packets ----------
def packet_suppression(n, path1, path2):
    """Axial spreading between two elapsed path lengths (speed times time)."""
    p, unit = random_points(n), plane_units(n)
    mu = 2 * rng.random(n) - 1
    w = np.cbrt(1 - rng.random(n))  # stationary energy density 3 w^2
    elapsed, z1, z2 = np.zeros(n), np.zeros(n), np.zeros(n)
    while elapsed.min() < path2:
        q = np.sqrt(1 - mu**2)
        s, wall = first_wall(p, unit)
        to_wall = s / q
        free = rng.exponential(size=n) * MFP_CUT / w**2
        step = np.minimum(to_wall, free)
        z1 += mu * np.minimum(np.maximum(path1 - elapsed, 0), step)
        z2 += mu * np.minimum(np.maximum(path2 - elapsed, 0), step)
        elapsed += step
        p = p + unit * (q * step)[:, None]
        hit = to_wall < free
        p[hit] += 1e-7 * INWARD[wall[hit]]
        # collisions redraw the mode with density 5 w^4; walls keep it
        w = np.where(hit, w, (1 - rng.random(n))**0.2)
        normal_part = np.sqrt(rng.random(n))
        side = np.sqrt(1 - normal_part**2)
        psi = 2 * np.pi * rng.random(n)
        out = (normal_part[:, None] * INWARD[wall]
               + (side * np.cos(psi))[:, None] * TANGENT[wall])
        out /= np.hypot(out[:, 0], out[:, 1])[:, None]
        mu = np.where(hit, side * np.sin(psi), 2 * rng.random(n) - 1)
        unit = np.where(hit[:, None], out, plane_units(n))
    sample = (z2**2 - z1**2) / (2 * (path2 - path1) * MFP_CUT)
    return sample.mean(), sample.std(ddof=1) / np.sqrt(n)


PACKETS, PATH1, PATH2 = 40000, 200.0, 800.0
s_packet, se_packet = packet_suppression(PACKETS, PATH1, PATH2)
assert se_packet / S_REF < 0.025
assert abs(s_packet - S_REF) < 4 * se_packet

# ---------- printed numbers ----------
print(f"Cross-section area: {AREA:.1f} nm^2; perimeter: {PERIM:.2f} nm")
print(f"Mean free path at cutoff: {MFP_CUT:.1f} nm")
print(f"Bulk conductivity: {KAPPA_BULK:.1f} W/(m K)")
print(f"Rays in main run: {N}")
print(f"Area from chords: {chord_area:.3f} nm^2")
print(f"S from chord integration: {S_REF:.5f} (dimensionless)")
for name, (mean, var, se) in stats.items():
    need = var / (0.01 * mean)**2
    print(f"{name}: S = {mean:.5f}, std. error {se:.5f}, "
          f"variance {var:.5f}, rays for 1% error {need:.0f}")
m, _, e = stats["indicator"]
print(f"Fin conductivity, indicator: {KAPPA_BULK*m:.3f} "
      f"+/- {KAPPA_BULK*e:.3f} W/(m K)")
m, _, e = stats["spectral average"]
print(f"Fin conductivity, spectral average: {KAPPA_BULK*m:.3f} "
      f"+/- {KAPPA_BULK*e:.3f} W/(m K)")
print(f"Equal-variance point d/mfp: {x_equal:.4f}")
print(f"Isotropic, weighted: S = {weighted.mean():.5f} +/- {iso_se:.5f}, "
      f"variance {weighted.var(ddof=1):.5f}")
print(f"Isotropic, weight omitted (wrong): {hit_iso.mean():.5f} "
      f"+/- {plain_se:.5f}")
print(f"Replicated runs: {RUNS}; rays per run: {RAYS}; flights per ray: {K}")
print(f"Observed variance of run means: {true_spread:.4e}")
print(f"Mean ray-based variance estimate: {ray_estimate:.4e}")
print(f"Predicted variance of run mean: {predicted:.4e}")
print(f"Mean estimate with divisor N: {wrong_divisor:.4e}")
print(f"Mean naive pooled estimate: {naive_estimate:.4e}")
print(f"Predicted naive estimate: {naive_predicted:.4e}")
print(f"Observed / naive variance: {true_spread/naive_estimate:.3f}")
print(f"Between-ray variance B: {between:.5f}; estimated {between_est:.5f}")
print(f"Within-ray variance W: {within:.5f}; estimated {within_est:.5f}")
print(f"Ray cost / flight cost: {RAY_COST:.0f}; best K: {k_best:.2f}; "
      f"integer search: {k_search}")
print(f"Mean in-plane wall distance: {mean_s:.4f} nm")
print(f"Thin-limit length: {thin_length:.4f} nm; numerical {thin_numeric:.4f} nm")
print(f"Thick gray fin, mfp {gray_mfp:.1f} nm: 1-S = {thick_loss:.6f}; "
      f"law {thick_law:.6f}")
print(f"Mean of d^(-1/2): {inv_root_d:.5f} nm^(-1/2)")
for scale in (1, 10, 100, 1000):
    cut = MFP_CUT / scale
    s_scaled = spectral_reference(cut)
    print(f"Fin enlarged x{scale}: kappa = {KAPPA_BULK*s_scaled:.3f} W/(m K); "
          f"1-S = {1-s_scaled:.5f}; thick law {spectral_thick_loss(cut):.5f}")
print(f"Packets: {PACKETS}; path window: {PATH1:.0f} to {PATH2:.0f} nm")
print(f"S from packet spreading: {s_packet:.5f} +/- {se_packet:.5f}")
print("ALL CHECKS PASSED")
```

Output:

```
Cross-section area: 700.0 nm^2; perimeter: 156.10 nm
Mean free path at cutoff: 20.0 nm
Bulk conductivity: 100.0 W/(m K)
Rays in main run: 400000
Area from chords: 700.002 nm^2
S from chord integration: 0.21838 (dimensionless)
indicator: S = 0.21899, std. error 0.00065, variance 0.17103, rays for 1% error 35665
shortened path: S = 0.21810, std. error 0.00051, variance 0.10572, rays for 1% error 22225
flight average: S = 0.21860, std. error 0.00039, variance 0.06146, rays for 1% error 12862
spectral average: S = 0.21868, std. error 0.00025, variance 0.02572, rays for 1% error 5377
Fin conductivity, indicator: 21.899 +/- 0.065 W/(m K)
Fin conductivity, spectral average: 21.868 +/- 0.025 W/(m K)
Equal-variance point d/mfp: 1.2564
Isotropic, weighted: S = 0.21868 +/- 0.00100, variance 0.39983
Isotropic, weight omitted (wrong): 0.17141 +/- 0.00060
Replicated runs: 20000; rays per run: 10; flights per ray: 16
Observed variance of run means: 3.4306e-03
Mean ray-based variance estimate: 3.4759e-03
Predicted variance of run mean: 3.4787e-03
Mean estimate with divisor N: 3.1283e-03
Mean naive pooled estimate: 1.0494e-03
Predicted naive estimate: 1.0516e-03
Observed / naive variance: 3.269
Between-ray variance B: 0.02572; estimated 0.02568
Within-ray variance W: 0.14515; estimated 0.14462
Ray cost / flight cost: 20; best K: 10.62; integer search: 11
Mean in-plane wall distance: 9.9070 nm
Thin-limit length: 23.3429 nm; numerical 23.3203 nm
Thick gray fin, mfp 0.1 nm: 1-S = 0.004177; law 0.004181
Mean of d^(-1/2): 0.38029 nm^(-1/2)
Fin enlarged x1: kappa = 21.838 W/(m K); 1-S = 0.78162; thick law 0.67096
Fin enlarged x10: kappa = 60.630 W/(m K); 1-S = 0.39370; thick law 0.39300
Fin enlarged x100: kappa = 85.764 W/(m K); 1-S = 0.14236; thick law 0.14236
Fin enlarged x1000: kappa = 95.317 W/(m K); 1-S = 0.04683; thick law 0.04683
Packets: 40000; path window: 200 to 800 nm
S from packet spreading: 0.21868 +/- 0.00202
ALL CHECKS PASSED
```
